\paragraph{On the claim.}
Classical masses $m$ at spacing $a$ are joined by springs $K$ and pinned by springs $\nu^2K$. Each site feels a friction force $-m\gamma\dot x$ and the Langevin noise of a probe at temperature $T$. If no probe takes net energy, $T$ is linear in the bulk and a gradient $dT/dx$ drives the power $-\kappa_{\rm ch}\,dT/dx$, where
\begin{equation}
\kappa_{\rm ch}=\frac{k_BaK}{m\gamma}\,\frac{1}{2+\nu^2+\nu\sqrt{4+\nu^2}} .
\label{claim}
\end{equation}
Two premises are used below: damping is weak, so that wave packets move at the group velocity, and the probes are spread continuously along $x$.

\paragraph{On what a probe does to a wave.}
The phase per site $q\in(0,\pi)$ labels the frequency, since $\omega^2=(K/m)(\nu^2+2-2\cos q)$ increases with $q$. Let $v=a\,d\omega/dq$ and $\Lambda=v/\gamma$. Half of an oscillation's energy is kinetic, so friction drains energy at the rate $\gamma$. Beams moving right and left carry $k_B\theta_\pm$ per mode and obey $v\theta_\pm'=\mp\gamma(\theta_\pm-T)$. With $\theta=(\theta_++\theta_-)/2$, volume $\Omega$ per site and $g=k_Bv/(2\pi\Omega)$, the flux density per unit $q$ is $j=g(\theta_+-\theta_-)$. The sum and difference of the beam equations give
\begin{equation}
j=-2g\Lambda\,\theta',\qquad j'=-\frac{k_B\gamma}{\pi\Omega}\,(\theta-T).
\label{beams}
\end{equation}

\paragraph{On the film used as a test.}
Take an unpinned film, $\nu=0$, so that $v=v_0\cos(q/2)$ with $v_0=a\sqrt{K/m}$, and let $\Lambda_0=v_0/\gamma$. The hot contact at $x=0$ emits and absorbs at every $q$. The cold contact at $x=L$ does so for $q<q_c$ and reflects the rest at unchanged frequency. How much resistance per area does extra thickness add?

\paragraph{Wrong attempt (the answer below is false).}
``The probes take no net energy, hence
\begin{equation}
j'=0\quad\text{at each } q .
\label{slip}
\end{equation}
Then $\theta$ is linear at each $q$. Waves with $q>q_c$ carry nothing, and the others give
\begin{equation}
\frac1{R_{\rm wrong}}=\int_0^{q_c}\frac{g\,dq}{1+L/(2\Lambda)} .\text{''}
\label{wrong}
\end{equation}

\paragraph{The symptom.}
For $L\gg\Lambda_0$, equation (\ref{wrong}) gives a conductivity
\begin{equation}
\int_0^{q_c}2g\Lambda\,dq=f\int_0^{\pi}2g\Lambda\,dq,\qquad f=\frac{q_c+\sin q_c}{\pi}.
\label{fraction}
\end{equation}
The resistance of material added in the middle thus depends on a filter at the far end. Moreover, waves with $q>q_c$ stay at the hot contact's temperature right up to the cold contact.

\paragraph{The faulty line.}
It is (\ref{slip}). Zero net energy means
\begin{equation}
\int_0^\pi j'\,dq=0,\qquad\text{that is}\qquad T=\frac1\pi\int_0^\pi\theta\,dq .
\label{probe}
\end{equation}
A probe may absorb at one frequency and emit at another. Condition (\ref{slip}) describes a dephasing probe, which needs a separate temperature for each frequency.

\paragraph{Mended derivation.}
Cut $(0,\pi)$ into equal groups $i$ with distinct $\Lambda_i<\Lambda_0$. Equations (\ref{beams}) give $\Lambda_i^2\theta_i''=\theta_i-T$, where $T$ is the mean of the $\theta_i$. Solutions proportional to $e^{\lambda x}$ with $z=\lambda^2\neq0$ require
\begin{equation}
\sum_i\frac{\Lambda_i^2}{1-z\Lambda_i^2}=0 .
\label{layers}
\end{equation}
The imaginary part of each term has the sign of $\mathrm{Im}\,z$, so $z$ is real. If $z<1/\Lambda_0^2$, every term is positive, so $|\lambda|>1/\Lambda_0$. These solutions are layers at the contacts. They carry no total flux, because a flux proportional to $e^{\lambda x}$ cannot be constant.

What remains is $\lambda=0$: all $\theta_i=T$, linear in $x$. The total flux is then $-\kappa\,dT/dx$ with, for fine groups and general $\nu$ in the integral,
\begin{equation}
\kappa=\int_0^\pi2g\Lambda\,dq=\frac{k_Ba^2K}{\pi\Omega m\gamma}\int_0^\pi\frac{\sin^2q\,dq}{\nu^2+2-2\cos q}.
\label{kappa}
\end{equation}
The last integral equals $\pi/[2+\nu^2+\nu\sqrt{4+\nu^2}]$. Multiplying $\kappa$ by the cross-section $\Omega/a$ gives (\ref{claim}). Each layer adds a temperature drop proportional to the flux, so
\begin{equation}
R=R_{\rm hot}+R_{\rm cold}+L/\kappa,
\label{series}
\end{equation}
up to terms that vanish as $e^{-L/\Lambda_0}$ or faster. The filter alters $R_{\rm cold}$ and leaves $\kappa$ alone.

\paragraph{Size of the error in a silicon film.}
Model the film as parallel longitudinal chains of atoms of mass 28.085 amu, with an assumed volume $\Omega=$ 0.02 nm$^3$ per atom. The compiled values $C_{11}=$ 165.64 GPa (Oses 2018) and $\kappa=$ 130 W/(m\,K) (Ioffe Institute) fix
\begin{equation}
v_0=\sqrt{C_{11}\Omega/m},\qquad \Lambda_0=\frac{2\Omega\kappa}{k_Bv_0},\qquad \gamma=\frac{v_0}{\Lambda_0}.
\label{fit}
\end{equation}
The model's bulk mean free path at long wavelength is $\Lambda_0=$ 44.7 nm, and the fitted probe rate is $\gamma=$ 1.89 × 10¹¹ s$^{-1}$. Let the cold contact pass frequencies up to an assumed fraction 0.5 of the top frequency; then $q_c=\pi/3$ and $f=$ 0.609.

Thicken the film from 1000 nm to 2000 nm. Equation (\ref{series}) adds 7.69 × 10⁻⁹ m$^2$\,K/W, with $e^{-L/\Lambda_0}=$ 1.9 × 10⁻¹⁰ at the smaller thickness. Equation (\ref{wrong}) adds 1.26 × 10⁻⁸ m$^2$\,K/W, which is too large by 64.2 percent.